# Inverting the Friedel sum rule for a half-filled chain: test program

```python
"""
Result under test: an infinite chain with hopping -t, two spins, chemical
potential mu = 0 and potential U on one site gains in total
    Delta N = -(2/pi) arctan(U / 2t)
electrons, so Delta N = 1/2 requires U = -2t.
Symbols: t hopping (energy unit, t = 1), U site potential, mu chemical
potential, T thermal energy kT, delta n_j change of electron number on site j.
The independent side is the diagonalization of a long finite open chain.
Thermal smearing removes its integer steps; the T^2 effect is extrapolated away.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, eigvalsh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

SITES = 2001
T_LOW = 0.02


def chain_levels(U, sites=SITES):
    diagonal = np.zeros(sites)
    diagonal[sites // 2] = U
    return eigvalsh_tridiagonal(diagonal, -np.ones(sites - 1))


CLEAN_LEVELS = chain_levels(0.0)


def counted_at_T(levels, mu, T):
    return 2 * np.sum(expit((mu - levels) / T) - expit((mu - CLEAN_LEVELS) / T))


def counted(U, mu=0.0):
    levels = chain_levels(U)
    return (4 * counted_at_T(levels, mu, T_LOW)
            - counted_at_T(levels, mu, 2 * T_LOW)) / 3


def friedel(U, mu=0.0):
    return -2 / np.pi * np.arctan(U / np.sqrt(4 - mu**2))


# Friedel law against counting: weak, strong, repulsive, and other filling
for U, mu in [(-0.5, 0), (-2, 0), (-5, 0), (2, 0), (-200, 0), (-2, -1), (1, -1)]:
    assert abs(counted(U, mu) - friedel(U, mu)) < 1e-5, (U, mu)

# Inversion by root search on the counted electrons only
U_half = brentq(lambda U: counted(U) - 0.5, -4.0, -0.5, xtol=1e-10)
assert abs(U_half + 2) < 1e-4
U_other = brentq(lambda U: counted(U, -1.0) - 0.5, -4.0, -0.5, xtol=1e-10)
assert abs(U_other + np.sqrt(3)) < 1e-4

# Bound state and its weight on the potential site
small = 801
centre = small // 2


def chain_states(U):
    diagonal = np.zeros(small)
    diagonal[centre] = U
    return eigh_tridiagonal(diagonal, -np.ones(small - 1))


levels_2, states_2 = chain_states(-2.0)
bound_energy = levels_2[0]
bound_weight = states_2[centre, 0]**2
assert abs(bound_energy + np.sqrt(8)) < 1e-10
assert abs(bound_weight - 1 / np.sqrt(2)) < 1e-10
assert np.sum(levels_2 < -2) == 1


# Smooth change of the density of states inside the band, from Tr(G - G0)
def band_interior(U, mu):
    def integrand(k):
        energy, root = -2 * np.cos(k), 2 * np.sin(k)
        g = -1j / root
        g_slope = -1j * energy / root**3
        trace = -U * g_slope / (1 - U * g)
        return -2 / np.pi * trace.imag * root
    return quad(integrand, 0, np.arccos(-mu / 2), epsabs=1e-10)[0]


interior = band_interior(-2.0, 0.0)
edge = counted(-2.0, -1.0) - 2 - band_interior(-2.0, -1.0)
assert abs(interior + 0.5) < 1e-7
assert abs(edge + 1) < 1e-5
assert abs(2 + edge + interior - counted(-2.0)) < 2e-5


# Site charges from the imaginary-axis integral (U < 0)
def site_charge(j, U):
    def integrand(s):
        c = np.cosh(s)
        return -U * 2 * c * np.exp(-2 * j * s) / (4 * c**2 + U**2)
    upper = 40.0 if j == 0 else 20.0 / j
    return (-1)**j * 2 / np.pi * quad(integrand, 0, upper, epsabs=1e-12)[0]


def diagonalized_charge(levels, states, j):
    weights = states[centre + j]**2
    # the clean half-filled chain has exactly one electron on each site
    n = [2 * np.sum(weights * expit(-levels / T)) - 1 for T in (0.01, 0.02)]
    return (4 * n[0] - n[1]) / 3


for j in range(4):
    direct = diagonalized_charge(levels_2, states_2, j)
    # tolerance covers the fourth-order thermal remainder
    assert abs(direct - site_charge(j, -2.0)) < 5e-5, j

charges = np.array([site_charge(j, -2.0) for j in range(202)])
partial = charges[0] + 2 * np.concatenate(([0.0], np.cumsum(charges[1:])))
assert abs(charges[0] - 1 / np.sqrt(2)) < 1e-8
assert abs((partial[200] + partial[201]) / 2 - 0.5) < 1e-4
assert abs(charges[200] * 2 * np.pi * 200 - 1) < 0.01

# Half an electron on the site alone needs a weaker potential
U_onsite = brentq(lambda U: site_charge(0, U) - 0.5, -3.0, -0.3)
assert abs(U_onsite + 2 / np.sqrt(3)) < 1e-7
levels_on, states_on = chain_states(U_onsite)
assert abs(diagonalized_charge(levels_on, states_on, 0) - 0.5) < 5e-5
total_onsite = counted(U_onsite)

# Linear response: slope from counting, then its wrong prediction
slope = (counted(0.01) - counted(-0.01)) / 0.02
assert abs(slope + 1 / np.pi) < 1e-4
U_linear = 0.5 / slope
total_linear = counted(U_linear)
assert total_linear < 0.45

# Leading thermal correction at U = -2t
full_levels = chain_levels(-2.0)
thermal_shift = counted_at_T(full_levels, 0.0, T_LOW) - 0.5
thermal_law = np.pi / 24 * T_LOW**2
assert abs(thermal_shift / thermal_law - 1) < 0.02
t_eV = 1.0
kT_eV = constants.k * 300 / constants.e
room_shift = np.pi / 24 * (kT_eV / t_eV)**2

print(f"Sites in the counting chain: {SITES}")
print(f"Lower smearing energy kT: {T_LOW:.2f} t; upper: {2*T_LOW:.2f} t")
print(f"U for +1/2 electron, root search, mu=0: {U_half:.5f} t")
print(f"U for +1/2 electron, root search, mu=-t: {U_other:.5f} t")
for U in (-0.5, -2.0, -5.0, 2.0, -200.0):
    print(f"U={U:7.1f} t: counted {counted(U):+.5f}, "
          f"Friedel {friedel(U):+.5f} electrons")
print(f"Bound-state energy at U=-2t: {bound_energy:.5f} t")
print(f"Bound-state weight on site 0: {bound_weight:.5f}")
print("Bookkeeping at U=-2t, both spins, in electrons:")
print(f"  bound state: {2*np.sum(levels_2 < -2):+.5f}")
print(f"  lower band edge: {edge:+.5f}")
print(f"  band interior up to mu=0: {interior:+.5f}")
print(f"  sum: {2+edge+interior:+.5f}")
for j in (0, 1, 2, 3, 200):
    print(f"delta n on site {j}: {charges[j]:+.6f} electrons")
print(f"All other sites together: {0.5-charges[0]:+.5f} electrons")
for M in (1, 2, 10, 11, 200, 201):
    print(f"Charge within {M} sites on each side: {partial[M]:.5f} electrons")
print(f"Mean of last two sums: {(partial[200]+partial[201])/2:.5f} electrons")
print(f"U for +1/2 electron on site 0 alone: {U_onsite:.5f} t")
print(f"Total attracted by that U: {total_onsite:.5f} electrons")
print(f"Linear-response slope dN/dU: {slope:.5f} electrons per t")
print(f"Linear-response guess for U: {U_linear:.5f} t")
print(f"Total really attracted by that U: {total_linear:.5f} electrons")
print(f"Thermal shift at kT=0.02t, counted: {thermal_shift:.3e} electrons")
print(f"Thermal shift at kT=0.02t, formula: {thermal_law:.3e} electrons")
print(f"Chosen hopping t: {t_eV:.1f} eV")
print(f"Required potential: {U_half*t_eV:.4f} eV")
print(f"kT at 300 K: {kT_eV:.5f} eV")
print(f"Thermal shift at 300 K: {room_shift:.2e} electrons")
print("all tests passed")
```

Output:

```
Sites in the counting chain: 2001
Lower smearing energy kT: 0.02 t; upper: 0.04 t
U for +1/2 electron, root search, mu=0: -2.00000 t
U for +1/2 electron, root search, mu=-t: -1.73206 t
U=   -0.5 t: counted +0.15596, Friedel +0.15596 electrons
U=   -2.0 t: counted +0.50000, Friedel +0.50000 electrons
U=   -5.0 t: counted +0.75776, Friedel +0.75776 electrons
U=    2.0 t: counted -0.50000, Friedel -0.50000 electrons
U= -200.0 t: counted +0.99363, Friedel +0.99363 electrons
Bound-state energy at U=-2t: -2.82843 t
Bound-state weight on site 0: 0.70711
Bookkeeping at U=-2t, both spins, in electrons:
  bound state: +2.00000
  lower band edge: -1.00000
  band interior up to mu=0: -0.50000
  sum: +0.50000
delta n on site 0: +0.707107 electrons
delta n on site 1: -0.151919 electrons
delta n on site 2: +0.079031 electrons
delta n on site 3: -0.052957 electrons
delta n on site 200: +0.000796 electrons
All other sites together: -0.20711 electrons
Charge within 1 sites on each side: 0.40327 electrons
Charge within 2 sites on each side: 0.56133 electrons
Charge within 10 sites on each side: 0.51512 electrons
Charge within 11 sites on each side: 0.48619 electrons
Charge within 200 sites on each side: 0.50079 electrons
Charge within 201 sites on each side: 0.49921 electrons
Mean of last two sums: 0.50000 electrons
U for +1/2 electron on site 0 alone: -1.15470 t
Total attracted by that U: 0.33333 electrons
Linear-response slope dN/dU: -0.31831 electrons per t
Linear-response guess for U: -1.57081 t
Total really attracted by that U: 0.42385 electrons
Thermal shift at kT=0.02t, counted: 5.240e-05 electrons
Thermal shift at kT=0.02t, formula: 5.236e-05 electrons
Chosen hopping t: 1.0 eV
Required potential: -2.0000 eV
kT at 300 K: 0.02585 eV
Thermal shift at 300 K: 8.75e-05 electrons
all tests passed
```
